# The smallest supercell commensurate with a wavevector, in Hermite normal form: a numerical check

```python
# Result under test. A wavevector with reduced fractional coordinates q_i = m_i/n_i is
# commensurate with the supercell S (integer matrix, rows = supercell vectors in primitive
# coordinates, |det S| cells) iff S q is integer. Such a cell of d cells exists iff
# L = lcm(n1,n2,n3) divides d; for d = L it is unique, has a closed Hermite normal form
# (HNF), and its commensurate points are j*q. Grid consequences and the exactness of
# finite-displacement dynamical matrices D(q) are tested on an fcc Morse model crystal.
import numpy as np
from fractions import Fraction as Fr
from itertools import product
from math import gcd, lcm, prod
from scipy import constants as sc
from scipy.optimize import brentq
from sympy import primefactors

rng = np.random.default_rng(1)
def inv_mod(x, m): return 0 if m == 1 else pow(x % m, -1, m)
def lcm_den(q): return lcm(*[x.denominator for x in q])
def fracs(p, N): return [Fr(int(x), N) for x in p]
def box(*n): return np.array(list(product(*[range(int(k)) for k in n])), dtype=np.int64)

def closed_hnf(q):
    (m1, n1), (m2, n2), (m3, n3) = [(x.numerator, x.denominator) for x in q]
    g, l = gcd(n2, n3), lcm(n2, n3)
    h = gcd(n1, l)
    s22 = n2 // g
    s23 = (-(m2 * n3 // g) * inv_mod(m3, n3)) % n3
    s12 = (-(m1 * l // h) * inv_mod(m2 * l // n2, s22)) % s22
    rest = -(m1 * l // h) - s12 * m2 * (l // n2)
    assert rest % s22 == 0
    s13 = ((rest // s22) * inv_mod(m3, n3)) % n3
    return np.array([[n1 // h, s12, s13], [0, s22, s23], [0, 0, n3]])

def hnf_list(d):
    out = []
    for a in range(1, d + 1):
        for c in range(1, d // a + 1):
            if d % (a * c) == 0:
                f = d // (a * c)
                out += [[[a, b, e], [0, c, g], [0, 0, f]]
                        for b in range(c) for e in range(f) for g in range(f)]
    return np.array(out, dtype=np.int32)

HNF = {d: hnf_list(d) for d in range(1, 28)}
def table(d, P, N):  # True where HNF cell is commensurate with q = P/N
    H = HNF[d]
    return ((H.reshape(-1, 3) @ P.T.astype(np.int32)) % N == 0).reshape(len(H), 3, -1).all(1)

# every random integer S spans the same lattice as exactly one listed HNF
inv_hnf = {d: np.linalg.inv(HNF[d].astype(float)) for d in range(1, 25)}
done = 0
while done < 200:
    S = rng.integers(-4, 5, (3, 3)); d = abs(round(np.linalg.det(S)))
    if 1 <= d <= 24:
        X = S @ inv_hnf[d]
        assert (np.abs(X - np.rint(X)).max(axis=(1, 2)) < 1e-9).sum() == 1
        done += 1

# exhaustive search over all superlattices up to 24 cells for all q on the 12^3 grid
P12 = box(12, 12, 12); Q12 = [fracs(p, 12) for p in P12]
L12 = np.array([lcm_den(q) for q in Q12])
min12 = np.zeros(len(P12), int); mindiag = np.zeros(len(P12), int)
for d in range(1, 25):
    T = table(d, P12, 12); H = HNF[d]
    assert np.array_equal(T.any(0), d % L12 == 0)
    min12[(min12 == 0) & T.any(0)] = d
    isdiag = (H[:, 0, 1] == 0) & (H[:, 0, 2] == 0) & (H[:, 1, 2] == 0)
    mindiag[(mindiag == 0) & T[isdiag].any(0)] = d
    for i in np.where(L12 == d)[0]:
        assert T[:, i].sum() == 1
        assert np.array_equal(H[T[:, i].argmax()], closed_hnf(Q12[i]))
nprod = np.array([prod(x.denominator for x in q) for q in Q12])
assert np.array_equal(mindiag, np.where(nprod <= 24, nprod, 0))
print("superlattices searched (1..24 cells):", sum(len(HNF[d]) for d in range(1, 25)))

# kernel of R -> R.q mod 1 counted directly; commensurate set counted directly
done = 0
while done < 100:
    q = [Fr(int(rng.integers(-n, n + 1)), int(n)) for n in rng.integers(1, 21, 3)]
    L = lcm_den(q)
    if L > 36: continue
    done += 1
    p = np.array([int(x * L) for x in q]); S = closed_hnf(q); B = box(L, L, L)
    ker = B[(B @ p) % L == 0]
    assert len(ker) == L * L and round(np.linalg.det(S)) == L and ((S @ p) % L == 0).all()
    X = ker @ np.linalg.inv(S)
    assert np.abs(X - np.rint(X)).max() < 1e-8
    comm = {tuple(k) for k in B[((B @ S.T) % L == 0).all(1)].tolist()}
    assert len(comm) == L and comm == {tuple(((j * p) % L).tolist()) for j in range(L)}

# grids, from the exhaustive tables
print("Gamma-centred 12^3: largest minimal cell =", min12.max(), "cells")
assert min12.max() == 12
rect = min12[(P12 % np.array([3, 2, 6]) == 0).all(1)]
assert len(rect) == 48 and rect.max() == lcm(4, 6, 2)
print("Gamma-centred 4x6x2: largest minimal cell =", rect.max(), "cells")
for N in (4, 6):
    P = np.array(list(product([2 * r - N - 1 for r in range(1, N + 1)], repeat=3)))
    ex = np.array([table(d, P, 2 * N).any(0) for d in range(1, 2 * N + 1)])
    assert ex.any(0).all()
    ms = ex.argmax(0) + 1
    assert ms.max() == 2 * N and (N % ms != 0).all()
    print(f"shifted MP {N}^3: minimal sizes {sorted(set(ms.tolist()))} cells")
for N in (2, 3):
    cnt = [int(table(d, box(N, N, N), N).all(1).sum()) for d in range(1, N**3 + 1)]
    assert sum(cnt[:-1]) == 0 and cnt[-1] == 1
    print(f"one cell for whole {N}^3 grid: smallest =", 1 + int(np.argmax(cnt)), "cells")
pairmin = np.zeros((64, 64), int)
for d in range(1, 17):
    T = table(d, box(4, 4, 4), 4).astype(float)
    pairmin[(pairmin == 0) & (T.T @ T > 0)] = d
assert pairmin.min() > 0 and pairmin.max() == 16
print("pairs of points on 4^3: largest minimal cell =", pairmin.max(), "cells")

def covering_cells(N):
    keys = {tuple(closed_hnf(fracs(p, N)).ravel().tolist())
            for p in box(N, N, N) if lcm_den(fracs(p, N)) == N}
    return [np.array(k).reshape(3, 3) for k in sorted(keys)]
for N in range(2, 13):
    cells = np.array(covering_cells(N)); P = box(N, N, N)
    assert len(cells) == N * N * prod(Fr(p * p + p + 1, p * p) for p in map(int, primefactors(N)))
    assert ((cells @ P.T) % N == 0).all(1).any(0).all()
    if N in (4, 8, 12): print(f"N={N}: covering supercells of N cells = {len(cells)}")

qW = [Fr(1, 2), Fr(1, 4), Fr(3, 4)]; qB = [Fr(1, 4), Fr(5, 6), Fr(2, 3)]
for name, q in (("W", qW), ("B", qB)):
    S = closed_hnf(q)
    print(f"{name}: q = ({', '.join(map(str, q))}), L = {lcm_den(q)},",
          f"diagonal = {prod(x.denominator for x in q)} cells")
    print(f"{name}: S = {S.tolist()}, S q =",
          [int(sum(int(s) * x for s, x in zip(row, q))) for row in S])

# fcc Morse model crystal with a fixed list of six neighbour shells
De, al, r0, mass = 0.4, 1.5, 3.0, 50.0
def dV(r): x = np.exp(-al * (r - r0)); return 2 * al * De * (x - x * x)
def d2V(r): x = np.exp(-al * (r - r0)); return 2 * al * al * De * (2 * x * x - x)
prim = 0.5 * np.array([[0., 1, 1], [1, 0, 1], [1, 1, 0]])
nb = box(11, 11, 11) - 5
len2 = ((nb @ prim)**2).sum(1)
nb = nb[(len2 > 1e-9) & (len2 < 3 + 1e-9)]
assert len(nb) == 86
unit_len = np.linalg.norm(nb @ prim, axis=1)
a0 = brentq(lambda a: (dV(a * unit_len) * unit_len).sum(), 3.5, 4.6, xtol=1e-13)
vec = a0 * nb @ prim; dist = a0 * unit_len; uv = vec / dist[:, None]
outer = uv[:, :, None] * uv[:, None, :]
Kpair = d2V(dist)[:, None, None] * outer + (dV(dist) / dist)[:, None, None] * (np.eye(3) - outer)
def D_exact(q):
    return np.einsum('n,nab->ab', 1 - np.cos(2 * np.pi * nb @ q), Kpair) / mass
meV = 1e3 * sc.hbar / sc.e * np.sqrt(sc.e / (1e-20 * sc.atomic_mass))
def hw(D): return meV * np.sqrt(np.clip(np.linalg.eigvalsh((D + D.conj().T) / 2), 0, None))

def force_constants(S, atoms):  # -dF/du in the periodic supercell, eV/A^2
    reps = box(S[0, 0], S[1, 1], S[2, 2]); R = reps[:, None, :] + nb[None]
    for i in range(3): R = R - (R[..., i] // S[i, i])[..., None] * S[i]
    idx = (R[..., 0] * S[1, 1] + R[..., 1]) * S[2, 2] + R[..., 2]
    def F(i, c, h):
        u = np.zeros((len(reps), 3)); u[i, c] = h
        d = vec[None] + u[idx] - u[:, None]; r = np.linalg.norm(d, axis=2)
        return ((dV(r) / r)[..., None] * d).sum(1)
    h = 5e-3  # fourth-order stencil, relative error about (al*h)^4
    return reps, np.array([[-(8 * (F(i, c, h) - F(i, c, -h)) - F(i, c, 2 * h) + F(i, c, -2 * h))
                            / (12 * h) for c in range(3)] for i in atoms])
def D_cell(reps, phi, q):
    return np.einsum('j,ajb->ab', np.exp(2j * np.pi * reps @ q), phi[0]) / mass
def full_spectrum(S):
    n = int(np.prod(np.diag(S)))
    H = force_constants(S, range(n))[1].reshape(3 * n, 3 * n) / mass
    return np.linalg.eigvalsh((H + H.T) / 2)
def fmt(x): return " ".join(f"{v:.4f}" for v in x)
tol = 1e-7 * np.abs(D_exact(np.array([0, .5, .5]))).max()

print(f"model: D={De} eV, alpha={al} 1/A, r0={r0} A, M={mass} u, neighbours={len(nb)}")
print(f"relaxed a = {a0:.5f} A, interaction range = {dist.max():.4f} A")
w = np.array([float(x) for x in qW]); SW = closed_hnf(qW)
wc = w @ np.linalg.inv(prim).T
assert np.allclose(np.exp(2j * np.pi * (SW @ prim) @ wc), 1)
print("W cartesian =", fmt(wc), "(2 pi/a)")
shortest = dist[np.abs(nb @ w - np.rint(nb @ w)) < 1e-9].min()
assert shortest < dist.max()
print(f"shortest vector of the W superlattice = {shortest:.4f} A")
reps, phi = force_constants(SW, [0])
for j in range(len(reps)):
    print(f"Phi^S diag at R={reps[j].tolist()}:", fmt(np.diag(phi[0][:, j, :])), "eV/A^2")
for name, q in (("W", w), ("X=2W", 2 * w)):
    assert np.abs(D_cell(reps, phi, q) - D_exact(q)).max() < tol
    print(f"hw({name}) 4-cell: {fmt(hw(D_cell(reps, phi, q)))} meV")
    print(f"hw({name}) exact : {fmt(hw(D_exact(q)))} meV")
print(f"highest W mode = {hw(D_exact(w))[-1] * 1e-3 * sc.e / sc.h / 1e12:.4f} THz")
qL = np.array([.5, .5, .5])
err = np.linalg.norm(D_cell(reps, phi, qL) - D_exact(qL)) / np.linalg.norm(D_exact(qL))
assert err > 0.05 and np.abs(D_cell(reps, phi, qL) - D_exact(2 * w)).max() < tol
print(f"hw(L point) from W cell (aliased): {fmt(hw(D_cell(reps, phi, qL)))} meV")
print(f"hw(L point) exact: {fmt(hw(D_exact(qL)))} meV; relative D error = {err:.3f}")
for name, q in (("W", qW), ("B", qB)):
    qf = np.array([float(x) for x in q])
    union = np.sort(np.concatenate([np.linalg.eigvalsh(D_exact(j * qf)) for j in range(lcm_den(q))]))
    dev = np.abs(full_spectrum(closed_hnf(q)) - union).max()
    assert dev < 3 * tol
    print(f"{name} cell: {len(union)} modes, max eigenvalue deviation = {dev:.1e} eV/(A^2 u)")

zpe = {}
for N in (4, 8):
    cells = covering_cells(N); data = [force_constants(S, [0]) for S in cells]
    tot = ref = 0.0
    for p in box(N, N, N)[1:]:
        k = next(i for i, S in enumerate(cells) if ((S @ p) % N == 0).all())
        D = D_cell(*data[k], p / N); Dx = D_exact(p / N)
        assert np.abs(D - Dx).max() < tol and np.linalg.eigvalsh(Dx)[0] > 1e-4
        tot += hw(D).sum() / 2; ref += hw(Dx).sum() / 2
    zpe[N] = tot / N**3
    assert abs(tot - ref) / ref < 1e-6
    print(f"ZPE {N}^3: {len(cells)} cells of {N}: {zpe[N]:.5f}, exact sum {ref / N**3:.5f} meV/atom")
    print(f"N={N}: total cells {len(cells) * N}; sum cells^3 {len(cells) * N**3} vs {N**9}")
ev = full_spectrum(4 * np.eye(3, dtype=int))
assert np.abs(ev[:3]).max() < tol
zpe64 = meV * np.sqrt(ev[3:]).sum() / 2 / 64
assert abs(zpe64 - zpe[4]) / zpe64 < 1e-6
print(f"ZPE 4^3 from one 64-cell supercell: {zpe64:.5f} meV/atom")
print(f"ZPE 8^3 = {zpe[8] * 1e-6 * sc.e * sc.N_A:.4f} kJ/mol")
print("ALL CHECKS PASSED")
```

It prints:

```
superlattices searched (1..24 cells): 9884
Gamma-centred 12^3: largest minimal cell = 12 cells
Gamma-centred 4x6x2: largest minimal cell = 12 cells
shifted MP 4^3: minimal sizes [8] cells
shifted MP 6^3: minimal sizes [4, 12] cells
one cell for whole 2^3 grid: smallest = 8 cells
one cell for whole 3^3 grid: smallest = 27 cells
pairs of points on 4^3: largest minimal cell = 16 cells
N=4: covering supercells of N cells = 28
N=8: covering supercells of N cells = 112
N=12: covering supercells of N cells = 364
W: q = (1/2, 1/4, 3/4), L = 4, diagonal = 32 cells
W: S = [[1, 0, 2], [0, 1, 1], [0, 0, 4]], S q = [2, 1, 3]
B: q = (1/4, 5/6, 2/3), L = 12, diagonal = 72 cells
B: S = [[2, 1, 1], [0, 2, 2], [0, 0, 3]], S q = [2, 3, 2]
model: D=0.4 eV, alpha=1.5 1/A, r0=3.0 A, M=50.0 u, neighbours=86
relaxed a = 3.99791 A, interaction range = 6.9246 A
W cartesian = 0.5000 1.0000 0.0000 (2 pi/a)
shortest vector of the W superlattice = 3.9979 A
Phi^S diag at R=[0, 0, 0]: 12.8479 13.0461 13.0461 eV/A^2
Phi^S diag at R=[0, 0, 1]: -7.0298 -2.9651 -2.9651 eV/A^2
Phi^S diag at R=[0, 0, 2]: 1.2117 -7.1159 -7.1159 eV/A^2
Phi^S diag at R=[0, 0, 3]: -7.0298 -2.9651 -2.9651 eV/A^2
hw(W) 4-cell: 31.1902 41.0561 41.0561 meV
hw(W) exact : 31.1902 41.0561 41.0561 meV
hw(X=2W) 4-cell: 31.4891 31.4891 48.4856 meV
hw(X=2W) exact : 31.4891 31.4891 48.4856 meV
highest W mode = 9.9273 THz
hw(L point) from W cell (aliased): 31.4891 31.4891 48.4856 meV
hw(L point) exact: 19.4661 19.4661 48.6687 meV; relative D error = 0.860
W cell: 12 modes, max eigenvalue deviation = 3.4e-10 eV/(A^2 u)
B cell: 36 modes, max eigenvalue deviation = 2.7e-10 eV/(A^2 u)
ZPE 4^3: 28 cells of 4: 46.12261, exact sum 46.12261 meV/atom
N=4: total cells 112; sum cells^3 1792 vs 262144
ZPE 8^3: 112 cells of 8: 46.29777, exact sum 46.29777 meV/atom
N=8: total cells 896; sum cells^3 57344 vs 134217728
ZPE 4^3 from one 64-cell supercell: 46.12261 meV/atom
ZPE 8^3 = 4.4671 kJ/mol
ALL CHECKS PASSED
```
